# Testing the Finite-Difference Jacobian of an Electromigrating Step Train: a numerical check

```python
"""Linear stability of a periodic train of electromigrating surface steps.

Result under test: the Jacobian of d(width)/dt has one zero eigenvalue, and
the others are, for q = 2 pi m/N with m = 1..N-1,
 sigma = (Lam*(B + eta*s*l/(l+2d) - K*R) - i*s*sin q)/(1 + i*eta*sin q)
 Lam = 2-2cos q,  R = sum_{j=1..M} (2-2cos jq)/j^4
 B = 2 d D theta f/(l+2d)^2,  K = 3 D theta lam3/(l^4 (l+2d))
 s = theta/tau,  eta = 2 d theta/(l+2d),  lam3 = 2 Omega G/(kT)
Symbols: l mean terrace width, d kinetic length, D diffusion coefficient,
theta equilibrium adatom coverage, f drift force/(kT), positive downhill,
tau desorption time, Omega area per crystal atom, G/r^2 step repulsion energy
per length, M interaction range in neighbours. Steps descend along +x.
Internal units: nm, s, eV. Material inputs are rough values for Si(111).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import linear_sum_assignment

N = 12
L0 = 30.0
TEMP = 1200.0
KT = constants.k * TEMP / constants.e
LATTICE = 0.543
OMEGA = LATTICE**2 * np.sqrt(3) / 8
HEIGHT = LATTICE / np.sqrt(3)
D_CM2 = 5e-7
D = D_CM2 * 1e14
THETA = 0.1
TAU = 1000.0
KIN = 500.0
CHARGE = 0.1
FIELD_V_CM = 5.0
F = CHARGE * FIELD_V_CM * 1e-7 / KT
G = 0.04
LAM3 = 2 * OMEGA * G / KT
REACH = 8
S = THETA / TAU
STIFFNESS = 0.3


def distances(w, m):
    """Distance from each step to its m-th neighbour downhill."""
    return sum(np.roll(w, -j) for j in range(m))


def chemical_potential(w, reach):
    """Step chemical potential divided by kT."""
    total = np.zeros(len(w))
    for m in range(1, reach + 1):
        inverse = 1 / distances(w, m)**3
        total += inverse - np.roll(inverse, m)
    return LAM3 * total


def reduced_velocity(w, f=F, d=KIN, reach=REACH):
    """Weak-field, slow-desorption step velocities in nm/s."""
    one = np.eye(len(w))
    after = np.roll(one, 1, axis=1)
    before = after.T
    mu = chemical_potential(w, reach)
    a = 1 / (w + 2 * d)
    flux = D * THETA * (mu - np.roll(mu, -1) + f * w) * a
    matrix = one - d * THETA * (before - one) @ np.diag(a) @ (one + after)
    rhs = (before - one) @ flux - S / 2 * (before + one) @ w
    return np.linalg.solve(matrix, rhs)


def full_velocity(w, f=F, d=KIN, reach=REACH):
    """Velocities from the complete drift-diffusion-desorption problem."""
    kap = np.sqrt(f * f / 4 + 1 / (D * TAU))
    half = w / 2
    ch, sh = np.cosh(kap * half), np.sinh(kap * half)
    em, ep = np.exp(-f * half / 2), np.exp(f * half / 2)
    l1, l2 = em * ch, -em * sh / kap
    r1, r2 = ep * ch, ep * sh / kap
    dl1 = em * (f / 2 * ch - kap * sh)
    dl2 = em * (ch - f / 2 * sh / kap)
    dr1 = ep * (f / 2 * ch + kap * sh)
    dr2 = ep * (ch + f / 2 * sh / kap)
    eq_left = THETA * np.exp(chemical_potential(w, reach))
    eq_right = np.roll(eq_left, -1)
    v = np.zeros(len(w))
    for _ in range(30):
        gl = 1 + d * f - d * v / D
        gr = 1 - d * f + d * np.roll(v, -1) / D
        a11, a12 = gl * l1 - d * dl1, gl * l2 - d * dl2
        a21, a22 = gr * r1 + d * dr1, gr * r2 + d * dr2
        det = a11 * a22 - a12 * a21
        p = (eq_left * a22 - eq_right * a12) / det
        r = (a11 * eq_right - a21 * eq_left) / det
        cov_l, cov_r = p * l1 + r * l2, p * r1 + r * r2
        flux_l = D * (f * cov_l - p * dl1 - r * dl2)
        flux_r = D * (f * cov_r - p * dr1 - r * dr2)
        new = (np.roll(flux_r, 1) - flux_l) / (1 + np.roll(cov_r, 1) - cov_l)
        change = np.max(np.abs(new - v))
        v = new
    assert change < 1e-9
    return v


def width_rate(w, velocity=reduced_velocity, closed=True, **kw):
    """Rate of change of widths; closed=False cuts the periodic closure."""
    v = velocity(w, **kw)
    following = np.roll(v, -1)
    if not closed:
        following[-1] = -S * L0
    return following - v


def jacobian(w, h, **kw):
    columns = []
    for n in range(len(w)):
        shift = np.zeros(len(w))
        shift[n] = h
        columns.append((width_rate(w + shift, **kw)
                        - width_rate(w - shift, **kw)) / (2 * h))
    return np.array(columns).T


def growth(q, f=F, d=KIN, reach=REACH, swept=True):
    lam = 2 - 2 * np.cos(q)
    rep = sum((2 - 2 * np.cos(j * q)) / j**4 for j in range(1, reach + 1))
    b = 2 * d * D * THETA * f / (L0 + 2 * d)**2
    k = 3 * D * THETA * LAM3 / (L0**4 * (L0 + 2 * d))
    eta = 2 * d * THETA / (L0 + 2 * d) if swept else 0.0
    top = lam * (b + eta * S * L0 / (L0 + 2 * d) - k * rep)
    return (top - 1j * S * np.sin(q)) / (1 + 1j * eta * np.sin(q))


def split_spectrum(matrix):
    """Return the eigenvalue nearest zero and all the others."""
    values = np.linalg.eigvals(matrix).astype(complex)
    smallest = np.argmin(np.abs(values))
    return values[smallest], np.delete(values, smallest)


def pair(values, targets):
    rows, cols = linear_sum_assignment(np.abs(targets[:, None] - values))
    return values[cols[np.argsort(rows)]]


uniform = np.full(N, L0)
modes = np.arange(1, N)
q_all = 2 * np.pi * modes / N
theory = growth(q_all)
scale = np.max(np.abs(theory))

# The terrace basis functions solve the drift-diffusion-desorption equation.
y, fs, ks = sp.symbols("y f k", positive=True)
for shape in (sp.cosh(ks * y), sp.sinh(ks * y)):
    c = sp.exp(fs * y / 2) * shape
    rest = sp.diff(c, y, 2) - fs * sp.diff(c, y) - (ks**2 - fs**2 / 4) * c
    assert sp.simplify(sp.expand(rest)) == 0

# Chemical potential against numerical derivatives of the repulsion energy.
rng = np.random.default_rng(4)
disturbed = L0 * (1 + 0.2 * rng.uniform(-1, 1, N))
disturbed *= N * L0 / disturbed.sum()


def energy(w):
    return sum(np.sum(G / distances(w, m)**2) for m in range(1, REACH + 1))


mu_numeric = np.zeros(N)
for n in range(N):
    move = np.zeros(N)
    move[n - 1], move[n] = 0.01, -0.01
    slope = (energy(disturbed + move) - energy(disturbed - move)) / 0.02
    mu_numeric[n] = OMEGA * slope / KT
mu_formula = chemical_potential(disturbed, REACH)
assert np.max(np.abs(mu_numeric - mu_formula)) < 1e-4 * np.max(np.abs(mu_formula))

# Main Jacobian, zero mode and complete nonzero spectrum.
H = 0.003
J = jacobian(uniform, H)
zero, others = split_spectrum(J)
matched = pair(others, theory)
error = np.max(np.abs(matched - theory)) / scale
assert abs(zero) < 1e-8 * scale
assert error < 1e-6
waves = np.exp(1j * np.outer(np.arange(N), q_all))
residual = np.max(np.abs(J @ waves - waves * theory)) / scale
assert residual < 1e-6
row_uniform = np.max(np.abs(J.sum(axis=1))) / scale
assert row_uniform < 1e-8

# Conservation for a nonuniform train, and its loss when closure is cut.
J_dist = jacobian(disturbed, H)
size_dist = np.max(np.abs(J_dist))
col_dist = np.max(np.abs(J_dist.sum(axis=0))) / size_dist
row_dist = np.max(np.abs(J_dist.sum(axis=1))) / size_dist
assert col_dist < 1e-8 and row_dist > 1e-3
assert abs(split_spectrum(J_dist)[0]) < 1e-8 * size_dist
zero_open, _ = split_spectrum(jacobian(uniform, H, closed=False))
assert abs(zero_open) > 1e-5 * scale

# Difference-step study: quadratic truncation, then rounding.
h_list = [0.6, 0.3, H, 3e-10]
h_errors = []
for h in h_list:
    values = split_spectrum(jacobian(uniform, h))[1]
    h_errors.append(np.max(np.abs(pair(values, theory) - theory)) / scale)
h_ratio = h_errors[0] / h_errors[1]
assert abs(h_ratio - 4) < 0.1
assert h_errors[3] > h_errors[2]

# Jacobian of the complete terrace problem.
_, full_values = split_spectrum(jacobian(uniform, 0.03, velocity=full_velocity))
full_error = np.max(np.abs(pair(full_values, theory) - theory)) / scale
assert full_error < 1e-4

# Controls on the cause of the instability, using the complete problem.
_, reverse = split_spectrum(jacobian(uniform, 0.03, velocity=full_velocity, f=-F))
_, instant = split_spectrum(jacobian(uniform, 0.03, velocity=full_velocity, d=0.0))
assert np.max(reverse.real) < 0 and np.max(instant.real) < 0
assert np.max(theory.real) > 0

# Interaction range: formula against separately built Jacobians.
for reach in (1, 16):
    values = split_spectrum(jacobian(uniform, H, reach=reach))[1]
    target = growth(q_all, reach=reach)
    assert np.max(np.abs(pair(values, target) - target)) < 1e-6 * scale

# Nonlinear time evolution of the fastest allowed mode.
half_modes = np.arange(1, N // 2 + 1)
best = half_modes[np.argmax(theory.real[:N // 2])]
q_best = 2 * np.pi * best / N
sigma_best = growth(q_best)
n_index = np.arange(N)
start = L0 + 0.01 * np.cos(q_best * n_index)
DURATION = 500.0
run = solve_ivp(lambda t, w: width_rate(w), (0, DURATION), start,
                method="DOP853", rtol=1e-11, atol=1e-12)
assert run.success
phase = np.exp(-1j * q_best * n_index)
sigma_time = np.log((run.y[:, -1] @ phase) / (start @ phase)) / DURATION
assert abs(sigma_time - sigma_best) < 1e-3 * abs(sigma_best)

# Sizes of effects left out, and sensitivity to the kinetic length.
B = 2 * KIN * D * THETA * F / (L0 + 2 * KIN)**2
K = 3 * D * THETA * LAM3 / (L0**4 * (L0 + 2 * KIN))
ETA = 2 * KIN * THETA / (L0 + 2 * KIN)
near = growth(q_best, reach=1)
far = growth(q_best, reach=16)
unswept = growth(q_best, swept=False)
small_d = growth(q_best, d=KIN / 10)
asymmetry = S / (2 * B)
spring = 12 * G / L0**4
k0 = np.sqrt(spring / STIFFNESS)
integral = quad(lambda u: KT * k0 / (STIFFNESS * (k0 * u)**2 + spring),
                -np.inf, np.inf)[0] / (2 * np.pi)
assert abs(integral / (KT / (2 * np.sqrt(spring * STIFFNESS))) - 1) < 1e-7
wander = np.sqrt(integral)
relax = L0 * KIN / (2 * D)

print(f"steps N = {N}; interaction range M = {REACH} neighbours")
print(f"temperature = {TEMP:.0f} K; kT = {KT:.5f} eV")
print(f"mean terrace width l = {L0:.1f} nm; step height = {HEIGHT:.4f} nm")
print(f"miscut = {np.degrees(np.arctan(HEIGHT / L0)):.3f} degrees")
print(f"lattice constant = {LATTICE:.3f} nm; area Omega = {OMEGA:.5f} nm^2")
print(f"rough D = {D_CM2:.1e} cm^2/s; adatom coverage = {THETA:.2f}")
print(f"rough desorption time = {TAU:.0f} s; kinetic length d = {KIN:.0f} nm")
print(f"rough effective charge = {CHARGE:.2f} e; field = {FIELD_V_CM:.1f} V/cm")
print(f"rough repulsion G = {G:.3f} eV nm; lam3 = {LAM3:.5f} nm^3")
print(f"f = {F:.4e} 1/nm; f*l = {F * L0:.3e}; f*d = {F * KIN:.3e}")
print(f"desorption length = {np.sqrt(D * TAU) / 1000:.1f} um")
print(f"l*d/(D*tau) = {L0 * KIN / (D * TAU):.2e}; lam3/l^3 = {LAM3 / L0**3:.2e}")
print(f"B = {B * 1e3:.5f}, K = {K * 1e3:.5f}, s = {S * 1e3:.5f} (1e-3/s)")
print(f"eta = {ETA:.5f}; K/B = {K / B:.4f}")
print("m, q(deg), formula Re Im, Jacobian Re Im (all rates 1e-3/s)")
for m in half_modes:
    a, b = theory[m - 1] * 1e3, matched[m - 1] * 1e3
    print(f"{m:2d} {360 * m / N:5.0f} {a.real:10.6f} {a.imag:10.6f}"
          f" {b.real:10.6f} {b.imag:10.6f}")
print("modes m and N-m are complex conjugates; errors below / max |sigma|")
print(f"max |sigma| = {scale * 1e3:.5f} (1e-3/s)")
print(f"zero eigenvalue = {abs(zero) / scale:.1e}; uniform row sum = {row_uniform:.1e}")
print(f"worst nonzero eigenvalue error = {error:.2e}")
print(f"worst Fourier-vector residual = {residual:.2e}")
print(f"disturbed train, / largest entry: column sum {col_dist:.1e}, row {row_dist:.3f}")
print(f"closure cut: smallest |eigenvalue| = {abs(zero_open) * 1e3:.5f} (1e-3/s)")
for h, e in zip(h_list, h_errors):
    print(f"difference step {h:.1e} nm: eigenvalue error {e:.2e}")
print(f"error ratio on halving the step 0.6 nm = {h_ratio:.4f}")
print(f"complete terrace problem: eigenvalue difference = {full_error:.2e}")
print(f"field reversed: largest nonzero-mode Re = {reverse.real.max() * 1e3:.5f} (1e-3/s)")
print(f"d = 0: largest nonzero-mode Re = {instant.real.max() * 1e3:.5f} (1e-3/s)")
print(f"fastest m = {best}; wavelength = {N * L0 / best:.1f} nm")
print(f"its e-folding time = {1 / sigma_best.real:.1f} s = {1 / sigma_best.real / 60:.2f} min")
print(f"time evolution over {DURATION:.0f} s: Re {sigma_time.real * 1e3:.6f},"
      f" Im {sigma_time.imag * 1e3:.6f} (1e-3/s)")
print(f"fastest m, nearest neighbours only: Re = {near.real * 1e3:.6f} (1e-3/s)")
print(f"fastest m, range 8 to 16: Re shift = {(far - sigma_best).real * 1e3:.2e} (1e-3/s)")
print(f"fastest m, swept adatoms omitted: Re {unswept.real * 1e3:.6f},"
      f" Im {unswept.imag * 1e3:.6f} (1e-3/s)")
print(f"fastest m, d = {KIN / 10:.0f} nm: Re = {small_d.real * 1e3:.6f} (1e-3/s)")
print(f"attachment asymmetry, direct sublimation term only, no sweeping: at most {asymmetry:.4f} of B")
print(f"rough step stiffness = {STIFFNESS:.2f} eV/nm")
print(f"thermal step wandering, harmonic estimate = {wander:.2f} nm = {wander / L0:.3f} l")
print(f"adatom relaxation = {relax:.2e} s; times max |sigma| = {relax * scale:.1e}")
print("finished without a failed check")
```

Output:

```
steps N = 12; interaction range M = 8 neighbours
temperature = 1200 K; kT = 0.10341 eV
mean terrace width l = 30.0 nm; step height = 0.3135 nm
miscut = 0.599 degrees
lattice constant = 0.543 nm; area Omega = 0.06384 nm^2
rough D = 5.0e-07 cm^2/s; adatom coverage = 0.10
rough desorption time = 1000 s; kinetic length d = 500 nm
rough effective charge = 0.10 e; field = 5.0 V/cm
rough repulsion G = 0.040 eV nm; lam3 = 0.04939 nm^3
f = 4.8352e-07 1/nm; f*l = 1.451e-05; f*d = 2.418e-04
desorption length = 223.6 um
l*d/(D*tau) = 3.00e-07; lam3/l^3 = 1.83e-06
B = 2.27883, K = 0.88792, s = 0.10000 (1e-3/s)
eta = 0.09709; K/B = 0.3896
m, q(deg), formula Re Im, Jacobian Re Im (all rates 1e-3/s)
 1    30   0.517059  -0.075100   0.517059  -0.075100
 2    60   1.152578  -0.183511   1.152578  -0.183511
 3    90   0.491733  -0.147741   0.491733  -0.147741
 4   120  -1.697990   0.056165  -1.697990   0.056165
 5   150  -4.196163   0.153697  -4.196163   0.153697
 6   180  -5.294363   0.000000  -5.294363   0.000000
modes m and N-m are complex conjugates; errors below / max |sigma|
max |sigma| = 5.29436 (1e-3/s)
zero eigenvalue = 8.0e-17; uniform row sum = 1.2e-13
worst nonzero eigenvalue error = 9.04e-08
worst Fourier-vector residual = 9.04e-08
disturbed train, / largest entry: column sum 1.3e-13, row 1.116
closure cut: smallest |eigenvalue| = 0.01560 (1e-3/s)
difference step 6.0e-01 nm: eigenvalue error 3.62e-03
difference step 3.0e-01 nm: eigenvalue error 9.04e-04
difference step 3.0e-03 nm: eigenvalue error 9.04e-08
difference step 3.0e-10 nm: eigenvalue error 2.50e-05
error ratio on halving the step 0.6 nm = 4.0025
complete terrace problem: eigenvalue difference = 8.65e-06
field reversed: largest nonzero-mode Re = -0.70129 (1e-3/s)
d = 0: largest nonzero-mode Re = -3.08943 (1e-3/s)
fastest m = 2; wavelength = 180.0 nm
its e-folding time = 867.6 s = 14.46 min
time evolution over 500 s: Re 1.152578, Im -0.183511 (1e-3/s)
fastest m, nearest neighbours only: Re = 1.374191 (1e-3/s)
fastest m, range 8 to 16: Re shift = -1.07e-03 (1e-3/s)
fastest m, swept adatoms omitted: Re 1.167725, Im -0.086603 (1e-3/s)
fastest m, d = 50 nm: Re = 5.473737 (1e-3/s)
attachment asymmetry, direct sublimation term only, no sweeping: at most 0.0219 of B
rough step stiffness = 0.30 eV/nm
thermal step wandering, harmonic estimate = 11.07 nm = 0.369 l
adatom relaxation = 1.50e-04 s; times max |sigma| = 7.9e-07
finished without a failed check
```
